# The exciton replica in photoemission: valence dispersion and envelope intensity: a program that tests the result

```python
"""
RESULT UNDER TEST
Removing the electron of a zero-momentum exciton |X> = sum_k A_k c+_k v_k |G>
gives one line per k, at energy E_X + eps_v(k), with weight |A_k|^2.
G: filled valence band; c, v: conduction and valence electron operators;
E_X: exciton energy; eps_v: valence band energy; Q: total exciton momentum.
The lattice test uses explicit fermion operators. The material example uses
an effective-mass exciton with Rytova-Keldysh screening; units are nm and eV.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import struve, y0

# ---------- Fock-space test on a two-band ring ----------
L = 6
site_c, t_c, t_v = 3.0, 0.4, 0.3          # conduction level and hoppings, eV
U0, U1, V_vv = 1.2, 0.5, 0.3              # density repulsions, eV


def annihilators(n_modes):
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    parity = sp.diags([1.0, -1.0])
    ops = []
    for m in range(n_modes):
        op = sp.identity(1)
        for j in range(n_modes):
            factor = parity if j < m else (lower if j == m else sp.identity(2))
            op = sp.kron(op, factor, format="csr")
        ops.append(op)
    return ops


ops = annihilators(2 * L)
c_site, v_site = ops[:L], ops[L:]
num_c = [a.T @ a for a in c_site]
num_v = [a.T @ a for a in v_site]
H = sp.csr_matrix((4**L, 4**L))
for j in range(L):
    n = (j + 1) % L
    hop_c = c_site[n].T @ c_site[j]
    hop_v = v_site[n].T @ v_site[j]
    H = H + site_c * num_c[j] - t_c * (hop_c + hop_c.T) + t_v * (hop_v + hop_v.T)
    H = H + U0 * num_c[j] @ num_v[j] + V_vv * num_v[j] @ num_v[n]
    H = H + U1 * (num_c[j] @ num_v[n] + num_c[n] @ num_v[j])
H = sp.csr_matrix(H)
count_c = np.rint(sum(x.diagonal() for x in num_c)).astype(int)
count_v = np.rint(sum(x.diagonal() for x in num_v)).astype(int)


def sector(nc, nv):
    return np.where((count_c == nc) & (count_v == nv))[0]


ground_index = sector(0, L)
assert len(ground_index) == 1
G = np.zeros(4**L, dtype=complex)
G[ground_index[0]] = 1.0
E_ground = H[ground_index[0], ground_index[0]]
hole_idx = sector(0, L - 1)
E_hole, hole_states = np.linalg.eigh(H[hole_idx][:, hole_idx].toarray())
pair_idx = sector(1, L - 1)
E_pair = np.linalg.eigvalsh(H[pair_idx][:, pair_idx].toarray())

k_ring = 2 * np.pi * np.arange(L) / L


def bloch(site_ops, k):
    return sum(np.exp(-1j * k * j) * a for j, a in enumerate(site_ops)) / np.sqrt(L)


c_k = [bloch(c_site, k) for k in k_ring]
v_k = [bloch(v_site, k) for k in k_ring]
band_v = 2 * t_v * np.cos(k_ring) + 2 * V_vv
band_c = site_c - 2 * t_c * np.cos(k_ring) + U0 + 2 * U1
attraction = (U0 + 2 * U1 * np.cos(k_ring[:, None] - k_ring[None, :])) / L
ring_error = 0.0
ring_energy = {}
ring_weights = {}
for Q in (0, 1):
    # exciton from the many-electron Hamiltonian
    pairs = np.array([c_k[i].conj().T @ (v_k[(i - Q) % L] @ G) for i in range(L)]).T
    block = pairs.conj().T @ (H @ pairs)
    e_all, amp = np.linalg.eigh(block)
    X = pairs @ amp[:, 0]
    assert np.linalg.norm(H @ X - e_all[0] * X) < 1e-10
    if Q == 0:
        assert abs(e_all[0] - E_pair[0]) < 1e-10
    # amplitudes and energy from the separate two-particle equation
    shifted_v = np.roll(band_v, Q)
    e_bse, A = np.linalg.eigh(np.diag(band_c - shifted_v) - attraction)
    assert abs(e_bse[0] - (e_all[0] - E_ground)) < 1e-10
    seen = []
    for i in range(L):
        removed = c_k[i] @ X
        weights = abs(hole_states.conj().T @ removed[hole_idx]) ** 2
        line_energy = e_all[0] - E_hole
        on_line = abs(line_energy - (e_bse[0] + shifted_v[i])) < 1e-8
        seen.append(weights[on_line].sum())
        assert abs(weights[~on_line].sum()) < 1e-12
        assert abs(np.vdot(removed, removed).real - weights.sum()) < 1e-12
    seen = np.array(seen)
    ring_error = max(ring_error, np.max(abs(seen - abs(A[:, 0]) ** 2)))
    assert abs(seen.sum() - 1) < 1e-10
    ring_energy[Q], ring_weights[Q] = e_bse[0], seen
assert ring_error < 1e-9

# ---------- effective-mass exciton ----------
hb2_2m0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18       # eV nm^2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # eV nm
kB = const.k / const.e                                           # eV/K
m_e, m_h = 0.6, 0.6
screen_length, kappa, E_X = 4.0, 2.7, 1.6
M = m_e + m_h
mu = m_e * m_h / M
rho = screen_length / kappa
nodes, node_w = np.polynomial.legendre.leggauss(240)
t = 0.5 * (nodes + 1)
x_quad, w_quad = 7 * t**4, 0.5 * node_w * 28 * t**3


def solve_exciton(n_basis, rho_screen):
    """Gaussian expansion; returns binding energy, exponents, coefficients."""
    alpha = np.geomspace(0.01, 1e5, n_basis)
    a, b = alpha[:, None], alpha[None, :]
    p = a + b
    norm = np.sqrt(2 * alpha / np.pi)
    scale = np.outer(norm, norm)
    q_int = np.sum(w_quad * np.exp(-x_quad**2)
                   / (1 + 2 * rho_screen * np.sqrt(p)[..., None] * x_quad), axis=-1)
    potential = -coulomb / kappa * np.pi / p * 2 * np.sqrt(p) * q_int
    kinetic = hb2_2m0 / mu * 4 * a * b * np.pi / p**2
    e, vec = eigh(scale * (kinetic + potential), scale * np.pi / p,
                  subset_by_index=[0, 0])
    return -e[0], alpha, vec[:, 0] * norm


def envelope(k, alpha, coef):
    k = np.asarray(k, dtype=float)
    out = np.zeros_like(k)
    for a, cf in zip(alpha, coef):
        out = out + cf * np.pi / a * np.exp(-k**2 / (4 * a))
    return out


# solver test: unscreened two-dimensional hydrogen
bohr = 2 * hb2_2m0 / mu * kappa / coulomb
E_h, al_h, co_h = solve_exciton(28, 0.0)
E_h_formula = 4 * coulomb / (2 * kappa * bohr)
assert abs(E_h / E_h_formula - 1) < 1e-3
k_test = np.linspace(0, 12, 60)
profile_h = envelope(k_test, al_h, co_h) ** 2
profile_h = profile_h / profile_h[0]
# Gaussians have no cusp at r = 0, hence the finite tolerance
assert np.max(abs(profile_h - (1 + (k_test * bohr / 2) ** 2) ** -3)) < 5e-3

E_b, alpha, coef = solve_exciton(28, rho)
E_b_small = solve_exciton(18, rho)[0]
assert abs(E_b - E_b_small) < 5e-4

# independent real-space radial grid
h = 0.005
r = (np.arange(3000) + 0.5) * h
V_r = -np.pi * coulomb / (2 * kappa * rho) * (struve(0, r / rho) - y0(r / rho))
T0 = hb2_2m0 / mu / h**2
off = -T0 * np.arange(1, len(r)) * h / np.sqrt(r[:-1] * r[1:])
e_grid, u_grid = eigh_tridiagonal(2 * T0 + V_r, off, select="i", select_range=(0, 0))
assert abs(E_b + e_grid[0]) < 5e-4
r_rms_grid = np.sqrt(np.sum(u_grid[:, 0] ** 2 * r**2) / np.sum(u_grid[:, 0] ** 2))


def intensity(k):
    return envelope(k, alpha, coef) ** 2


k_fine = np.linspace(0, 40, 16001)
I_fine = intensity(k_fine)
dk = k_fine[1] - k_fine[0]
assert abs(np.sum(k_fine * I_fine) * dk / (2 * np.pi) - 1) < 1e-3
slope = np.gradient(np.sqrt(I_fine), dk)
r_rms_k = np.sqrt(np.sum(k_fine * slope**2) / np.sum(k_fine * I_fine))
assert abs(r_rms_k / r_rms_grid - 1) < 5e-3
I0 = float(intensity(0.0))
k_half = brentq(lambda k: float(intensity(k)) / I0 - 0.5, 0.01, 10)
drop_cold = -hb2_2m0 * k_half**2 / m_h

# ---------- thermal exciton momentum ----------
grid = np.linspace(-5, 5, 161)
gx, gy = np.meshgrid(grid, grid, indexing="ij")


def thermal(k, T, profile):
    """Intensity and energy centroid relative to E_X at electron momentum k."""
    qT = np.sqrt(M * kB * T / hb2_2m0)
    Qx, Qy = qT * gx, qT * gy
    p = np.hypot(k - m_e / M * Qx, m_e / M * Qy)
    w = np.exp(-gx**2 - gy**2) * profile(p)
    line = hb2_2m0 * ((Qx**2 + Qy**2) / M - ((k - Qx) ** 2 + Qy**2) / m_h)
    return w.sum(), np.sum(w * line) / w.sum()


def bend(k, T, profile):
    return thermal(k, T, profile)[1] - thermal(0.0, T, profile)[1]


s = k_half / np.sqrt(np.log(2))
for T in (50.0, 300.0):
    g = s**2 / (s**2 + (m_e / M) ** 2 * M * kB * T / hb2_2m0)
    closed = hb2_2m0 * k_half**2 * (1 / m_e - g**2 / mu)
    assert abs(bend(k_half, T, lambda p: np.exp(-(p / s) ** 2)) - closed) < 1e-6
assert abs(bend(k_half, 0.5, intensity) - drop_cold) < 3e-4
T_flat = brentq(lambda T: bend(k_half, T, intensity), 20, 1500, xtol=0.01)

# ---------- sizes of other neglected effects ----------
gap = E_X + E_b
dirac_slope = np.sqrt(gap * hb2_2m0 / m_h)
e_d, s_d = np.linalg.eigh(np.array([[gap / 2, dirac_slope * k_half],
                                    [dirac_slope * k_half, -gap / 2]]))
mixing = s_d[1, 1] ** 2
nonparabolic = e_d[0] + gap / 2 - drop_cold
hbar_eVs = const.hbar / const.e
probe_fs, photon_eV = 100.0, 22.0
probe_width = 4 * np.log(2) * hbar_eVs / (probe_fs * 1e-15)
photon_k = photon_eV / (hbar_eVs * const.c) * 1e-9

print(f"Ring: sites {L}, t_c {t_c} eV, t_v {t_v} eV, conduction level {site_c} eV")
print(f"Ring: U0 {U0} eV, U1 {U1} eV, V_vv {V_vv} eV")
for Q in (0, 1):
    print(f"Ring Q index {Q}: exciton energy {ring_energy[Q]:.5f} eV")
    print("  weights by k index:", " ".join(f"{x:.5f}" for x in ring_weights[Q]))
print("Ring valence energies (eV):", " ".join(f"{x:.3f}" for x in band_v))
print(f"Ring: largest weight difference {ring_error:.1e}")
print(f"Hydrogen test: binding {E_h:.5f} eV, formula {E_h_formula:.5f} eV")
print(f"Inputs: m_e {m_e} m0, m_h {m_h} m0, reduced mass {mu:.3f} m0")
print(f"Inputs: screening length {screen_length} nm, kappa {kappa}, E_X {E_X} eV")
print(f"hbar^2/(2 m0) = {hb2_2m0:.6f} eV nm^2")
print(f"Binding energy = {1e3*E_b:.2f} meV; radial grid {-1e3*e_grid[0]:.2f} meV")
print(f"Basis shift, 18 to 28 Gaussians = {1e3*(E_b-E_b_small):.5f} meV")
print(f"Band gap E_X + E_b = {gap:.4f} eV")
print(f"Half width of intensity in k = {k_half:.4f} 1/nm")
print(f"rms electron-hole distance: from intensity {r_rms_k:.4f} nm")
print(f"rms electron-hole distance: from radial grid {r_rms_grid:.4f} nm")
print("k (1/nm), replica (eV), conduction band (eV), I/I(0); zero = valence top")
for k in (0.0, 0.3, 0.6, 0.9, 1.2):
    print(f"  {k:.1f}  {E_X-hb2_2m0*k*k/m_h:.4f}  {gap+hb2_2m0*k*k/m_e:.4f}"
          f"  {float(intensity(k))/I0:.4f}")
print(f"Q=0 replica shift at half width = {1e3*drop_cold:.2f} meV")
for T in (100.0, 300.0):
    ratio = thermal(k_half, T, intensity)[0] / thermal(0.0, T, intensity)[0]
    print(f"{T:.0f} K: centroid shift at half width {1e3*bend(k_half,T,intensity):.2f}"
          f" meV, I/I(0) {ratio:.4f}")
print(f"Temperature of zero centroid shift at half width = {T_flat:.1f} K")
for density in (1e11, 1e12):
    print(f"Peak occupation, excitons at rest, one valley and spin, {density:.0e} cm^-2:"
          f" {density*1e-14*I0:.4f}")
print(f"Dirac orbital mixing at half width = {100*mixing:.2f} %")
print(f"Dirac nonparabolic shift at half width = {1e3*nonparabolic:.3f} meV")
print(f"Energy FWHM of {probe_fs:.0f} fs Gaussian probe = {1e3*probe_width:.2f} meV")
print(f"Photon wavevector at {photon_eV:.0f} eV = {photon_k:.4f} 1/nm")
print("every check passed")
```

It prints:

```
Ring: sites 6, t_c 0.4 eV, t_v 0.3 eV, conduction level 3.0 eV
Ring: U0 1.2 eV, U1 0.5 eV, V_vv 0.3 eV
Ring Q index 0: exciton energy 2.58207 eV
  weights by k index: 0.74730 0.11489 0.01000 0.00291 0.01000 0.11489
Ring Q index 1: exciton energy 2.75281 eV
  weights by k index: 0.51877 0.37987 0.03563 0.00603 0.00740 0.05230
Ring valence energies (eV): 1.200 0.900 0.300 0.000 0.300 0.900
Ring: largest weight difference 4.0e-15
Hydrogen test: binding 2.23958 eV, formula 2.23962 eV
Inputs: m_e 0.6 m0, m_h 0.6 m0, reduced mass 0.300 m0
Inputs: screening length 4.0 nm, kappa 2.7, E_X 1.6 eV
hbar^2/(2 m0) = 0.038100 eV nm^2
Binding energy = 321.38 meV; radial grid 321.38 meV
Basis shift, 18 to 28 Gaussians = 0.00081 meV
Band gap E_X + E_b = 1.9214 eV
Half width of intensity in k = 0.6330 1/nm
rms electron-hole distance: from intensity 1.0945 nm
rms electron-hole distance: from radial grid 1.0945 nm
k (1/nm), replica (eV), conduction band (eV), I/I(0); zero = valence top
  0.0  1.6000  1.9214  1.0000
  0.3  1.5943  1.9271  0.8479
  0.6  1.5771  1.9442  0.5340
  0.9  1.5486  1.9728  0.2704
  1.2  1.5086  2.0128  0.1203
Q=0 replica shift at half width = -25.44 meV
100 K: centroid shift at half width -16.20 meV, I/I(0) 0.5463
300 K: centroid shift at half width -4.74 meV, I/I(0) 0.6157
Temperature of zero centroid shift at half width = 429.6 K
Peak occupation, excitons at rest, one valley and spin, 1e+11 cm^-2: 0.0183
Peak occupation, excitons at rest, one valley and spin, 1e+12 cm^-2: 0.1834
Dirac orbital mixing at half width = 1.27 %
Dirac nonparabolic shift at half width = 0.328 meV
Energy FWHM of 100 fs Gaussian probe = 18.25 meV
Photon wavevector at 22 eV = 0.1115 1/nm
every check passed
```
